# Thermal and lock-in broadening of an inelastic tunnelling threshold: a program that tests the result

```python
"""
Inelastic tunnelling: result under test.
A vibration of energy w = hbar*omega opens an inelastic channel between two
metals. This channel alone, without the elastic correction of the same order
in the coupling, which can skew and shift the peak, contributes
  d2I/dV2 = (e*G_in/kT) * [chi((eV-w)/kT) - chi((eV+w)/kT)],
  chi(u) = (s*coth(s) - 1)/(2*sinh(s)^2),  s = u/2,  FWHM of chi = 5.44.
Under lock-in modulation V0 + Vm*cos(theta), the cos(2*theta) term of the
current has the amplitude (an rms reading is smaller by sqrt(2))
  I2 = (Vm^2/4) * integral of I''(V0+v)*phi(v) dv,
  phi(v) = 8/(3*pi*Vm) * (1 - v^2/Vm^2)^(3/2),  FWHM of phi = 1.22*Vm.
G_in: height of the conductance step; n: vibrational occupation.
Reduced units in the tests: kT = e = G_in = 1.  Example: mV, nS, pA.
"""
import numpy as np
from scipy.constants import k, e, h, c
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

ENERGY_STEP = 0.05
ENERGY = np.arange(-80.0, 80.0, ENERGY_STEP)


def phase_space(u):
    """Closed form u/(1-exp(-u)) of the golden-rule energy integral."""
    u = np.asarray(u, dtype=float)
    small = np.abs(u) < 1e-8
    safe = np.where(small, 1.0, u)
    return np.where(small, 1.0 + u / 2, safe / (-np.expm1(-safe)))


def step_shape(u):
    """First derivative of phase_space: the thermally rounded step."""
    if abs(u) < 1e-3:
        return 0.5 + u / 6
    s = u / 2
    return 0.5 + 0.5 * (1 / np.tanh(s) - s / np.sinh(s)**2)


def chi(u):
    """Second derivative of phase_space: the thermal peak."""
    if abs(u) < 0.05:
        return 1 / 6 - u**2 / 60 + u**4 / 1008
    s = u / 2
    return (s / np.tanh(s) - 1) / (2 * np.sinh(s)**2)


def golden_rule_current(bias, w, n):
    """Net inelastic current summed directly over Fermi functions."""
    def filled(energy, mu):
        return expit(mu - energy)

    def empty(energy, mu):
        return expit(energy - mu)

    left, right = bias, 0.0
    forward = filled(ENERGY, left) * (
        (1 + n) * empty(ENERGY - w, right) + n * empty(ENERGY + w, right))
    backward = filled(ENERGY, right) * (
        (1 + n) * empty(ENERGY - w, left) + n * empty(ENERGY + w, left))
    return np.sum(forward - backward) * ENERGY_STEP


def second_harmonic(current, bias, amplitude, samples=1024):
    """Amplitude of cos(2*theta) in the current under modulation."""
    theta = 2 * np.pi * np.arange(samples) / samples
    signal = current(bias + amplitude * np.cos(theta))
    return 2 * np.mean(signal * np.cos(2 * theta))


def lock_in_width(amplitude, current=phase_space, samples=1024, margin=3.0):
    """FWHM of the second-harmonic peak for a threshold at zero."""
    top = second_harmonic(current, 0.0, amplitude, samples)
    return 2 * brentq(lambda u: second_harmonic(
        current, u, amplitude, samples) - top / 2, 0.0, amplitude + margin)


# Energy integral against its closed form
for delta in (-6.0, -0.7, 0.0, 2.3, 9.0):
    integral = np.sum(expit(-ENERGY) * expit(ENERGY + delta)) * ENERGY_STEP
    assert abs(integral - phase_space(delta)) < 1e-9

# Conductance and second derivative, for cold and for hot vibrations
fd = 0.02
for n in (0.0, 0.02, 0.8):
    for bias in (0.5, 3.0, 4.6, 8.0):
        w = 4.0
        low, mid, high = (golden_rule_current(bias + d, w, n)
                          for d in (-fd, 0.0, fd))
        slope = (high - low) / (2 * fd)
        curvature = (high - 2 * mid + low) / fd**2
        expected = 1 + 2 * n + step_shape(bias - w) - step_shape(bias + w)
        assert abs(slope - expected) < 2e-5
        assert abs(curvature - chi(bias - w) + chi(bias + w)) < 2e-5


# Thermal width from the overlap of the two Fermi edges
def edge_overlap(u):
    edge_1 = expit(ENERGY) * expit(-ENERGY)
    edge_2 = expit(ENERGY + u) * expit(-ENERGY - u)
    return np.sum(edge_1 * edge_2) * ENERGY_STEP


thermal_fwhm = 2 * brentq(lambda u: chi(u) - chi(0.0) / 2, 0.5, 10)
overlap_fwhm = 2 * brentq(
    lambda u: edge_overlap(u) - edge_overlap(0.0) / 2, 0.5, 10)
assert abs(thermal_fwhm - overlap_fwhm) < 1e-7
assert round(overlap_fwhm, 1) == 5.4
single_edge_fwhm = 2 * brentq(
    lambda u: expit(u) * expit(-u) - 0.125, 0.1, 10)

# Modulated golden-rule current against the convolution formula
for bias, amplitude in ((4.5, 3.0), (7.0, 5.0), (9.0, 1.0)):
    w, n = 6.0, 0.1
    direct = second_harmonic(
        lambda volts: np.array([golden_rule_current(v, w, n) for v in volts]),
        bias, amplitude, 128)

    def weighted(v):
        phi = (8 / (3 * np.pi * amplitude)
               * max(0.0, 1 - (v / amplitude)**2)**1.5)
        return phi * (chi(bias + v - w) - chi(bias + v + w))

    convolved = amplitude**2 / 4 * quad(weighted, -amplitude, amplitude)[0]
    assert abs(direct - convolved) < 1e-7


# Zero-temperature limit: a sharp kink in the current
def kink(u):
    return np.maximum(u, 0.0)


modulation_fwhm = 2 * np.sqrt(1 - 2**(-2 / 3))
assert abs(lock_in_width(1.0, kink, 20000, 0.0) - modulation_fwhm) < 1e-3
assert abs(second_harmonic(kink, 0.0, 1.0, 20000) - 2 / (3 * np.pi)) < 1e-5

# Variances of the thermal and the modulation broadening add
thermal_variance = 2 * np.pi**2 / 3
grid = np.arange(-60.0, 60.0, 0.1)
for amplitude in (2.0, 6.0):
    peak = np.array([second_harmonic(phase_space, u, amplitude)
                     for u in grid])
    variance = np.sum(peak * grid**2) / np.sum(peak)
    assert abs(variance - thermal_variance - amplitude**2 / 6) < 1e-5

# Quadrature of FWHMs against the true width
ratios = np.geomspace(0.3, 100, 60)
true_widths = np.array([lock_in_width(m) for m in ratios])
rule_widths = np.hypot(thermal_fwhm, modulation_fwhm * ratios)
rule_error = rule_widths / true_widths - 1
assert np.all(rule_error > 0)
assert 0.03 < rule_error.max() < 0.15
worst = int(np.argmax(rule_error))

# Worked example in mV, nS and pA
quantum, temperature, rms = 50.0, 5.0, 3.0
g_elastic, g_inelastic = 10.0, 0.5
kT = 1e3 * k * temperature / e
amplitude = np.sqrt(2) * rms
occupation = 1 / np.expm1(quantum / kT)


def junction_current(v):
    n = occupation
    inelastic = ((1 + n) * phase_space((v - quantum) / kT)
                 + n * phase_space((v + quantum) / kT)
                 - (1 + n) * phase_space((-v - quantum) / kT)
                 - n * phase_space((quantum - v) / kT))
    return g_elastic * v + g_inelastic * kT * inelastic


def junction_signal(v):
    return second_harmonic(junction_current, v, amplitude)


found = minimize_scalar(lambda v: -junction_signal(v),
                        bounds=(40, 60), method="bounded",
                        options={"xatol": 1e-7})
peak_bias, peak_signal = found.x, -found.fun
left_half = brentq(lambda v: junction_signal(v) - peak_signal / 2,
                   35, peak_bias)
right_half = brentq(lambda v: junction_signal(v) - peak_signal / 2,
                    peak_bias, 65)
total_width = right_half - left_half
assert abs(peak_bias - quantum) < 1e-2
assert abs(total_width - kT * lock_in_width(amplitude / kT)) < 1e-4


def conductance(v):
    return g_elastic + g_inelastic * (
        1 + 2 * occupation + step_shape((v - quantum) / kT)
        - step_shape((v + quantum) / kT))


slope = (junction_current(50.01) - junction_current(49.99)) / 0.02
assert abs(slope - conductance(50.0)) < 1e-5

thermal_peak = g_inelastic / (6 * kT)
blurred_peak = 4 * peak_signal / amplitude**2
assert blurred_peak < thermal_peak

# Room temperature: the mirror term displaces the peak
kT_room = 1e3 * k * 300 / e
room = minimize_scalar(
    lambda v: -(chi((v - quantum) / kT_room) - chi((v + quantum) / kT_room)),
    bounds=(1, 200), method="bounded")
assert room.x > quantum + 5

to_wavenumber = 1e-3 * e / (h * c * 100)

print("GENERAL RESULTS")
print(f"thermal FWHM / kT              {thermal_fwhm:.4f}")
print(f"one Fermi edge, FWHM / kT      {single_edge_fwhm:.4f}")
print(f"chi(0)                         {chi(0.0):.5f}")
print(f"thermal variance / (kT)^2      {thermal_variance:.4f}")
print(f"modulation FWHM / Vm           {modulation_fwhm:.4f}")
print(f"modulation FWHM / Vrms         {np.sqrt(2)*modulation_fwhm:.4f}")
print(f"FWHM^2/variance, thermal       {thermal_fwhm**2/thermal_variance:.3f}")
print(f"FWHM^2/variance, modulation    {6*modulation_fwhm**2:.3f}")
print(f"largest quadrature excess      {100*rule_error.max():.1f} %")
print(f"  at sampled e*Vm/kT           {ratios[worst]:.1f}")
print("EXAMPLE: INPUTS")
print(f"vibration energy               {quantum:.1f} meV")
print(f"temperature                    {temperature:.1f} K")
print(f"elastic conductance            {g_elastic:.2f} nS")
print(f"inelastic step                 {g_inelastic:.2f} nS")
print(f"modulation, rms                {rms:.2f} mV")
print("EXAMPLE: RESULTS")
print(f"modulation amplitude Vm        {amplitude:.3f} mV")
print(f"kT                             {kT:.4f} meV")
print(f"e*Vm/kT                        {amplitude/kT:.3f}")
print(f"conductance at 40 mV           {conductance(40.0):.4f} nS")
print(f"conductance at 50 mV           {conductance(50.0):.4f} nS")
print(f"conductance at 60 mV           {conductance(60.0):.4f} nS")
print(f"thermal width                  {thermal_fwhm*kT:.3f} meV")
print(f"modulation width               {modulation_fwhm*amplitude:.3f} meV")
print(f"true total width               {total_width:.3f} meV")
print(f"true total width               {total_width*to_wavenumber:.1f} cm^-1")
rule = np.hypot(thermal_fwhm * kT, modulation_fwhm * amplitude)
print(f"quadrature estimate            {rule:.3f} meV")
print(f"peak d2I/dV2, no modulation    {thermal_peak:.4f} nS/mV")
print(f"peak d2I/dV2, with modulation  {blurred_peak:.4f} nS/mV")
print(f"peak second-harmonic current   {peak_signal:.4f} pA")
print(f"its T = 0 limit                "
      f"{2*g_inelastic*amplitude/(3*np.pi):.4f} pA")
print("WIDTH AT 5 K: rms mV, true meV, quadrature meV")
for table_rms in (0.5, 1.0, 2.0, 3.0, 5.0):
    vm = np.sqrt(2) * table_rms
    true = kT * lock_in_width(vm / kT)
    estimate = np.hypot(thermal_fwhm * kT, modulation_fwhm * vm)
    print(f"  {table_rms:.1f}   {true:.3f}   {estimate:.3f}")
print("ROOM TEMPERATURE, NO MODULATION")
print(f"kT at 300 K                    {kT_room:.2f} meV")
print(f"5.44 kT at 300 K               {thermal_fwhm*kT_room:.1f} meV")
print(f"peak position at 300 K         {room.x:.1f} mV")
print("done: every assertion held")
```

Printed output:

```
GENERAL RESULTS
thermal FWHM / kT              5.4392
one Fermi edge, FWHM / kT      3.5255
chi(0)                         0.16667
thermal variance / (kT)^2      6.5797
modulation FWHM / Vm           1.2166
modulation FWHM / Vrms         1.7206
FWHM^2/variance, thermal       4.496
FWHM^2/variance, modulation    8.881
largest quadrature excess      5.8 %
  at sampled e*Vm/kT           6.3
EXAMPLE: INPUTS
vibration energy               50.0 meV
temperature                    5.0 K
elastic conductance            10.00 nS
inelastic step                 0.50 nS
modulation, rms                3.00 mV
EXAMPLE: RESULTS
modulation amplitude Vm        4.243 mV
kT                             0.4309 meV
e*Vm/kT                        9.847
conductance at 40 mV           10.0000 nS
conductance at 50 mV           10.2500 nS
conductance at 60 mV           10.5000 nS
thermal width                  2.344 meV
modulation width               5.162 meV
true total width               5.414 meV
true total width               43.7 cm^-1
quadrature estimate            5.669 meV
peak d2I/dV2, no modulation    0.1934 nS/mV
peak d2I/dV2, with modulation  0.0905 nS/mV
peak second-harmonic current   0.4075 pA
its T = 0 limit                0.4502 pA
WIDTH AT 5 K: rms mV, true meV, quadrature meV
  0.5   2.461   2.496
  1.0   2.794   2.907
  2.0   3.935   4.163
  3.0   5.414   5.669
  5.0   8.700   8.916
ROOM TEMPERATURE, NO MODULATION
kT at 300 K                    25.85 meV
5.44 kT at 300 K               140.6 meV
peak position at 300 K         66.1 mV
done: every assertion held
```
